**Axial fields of radially and azimuthally polarized pupils**

For a coherent pupil whose weight is balanced in azimuth, radial polarization gives a purely longitudinal electric field on the optical axis, and azimuthal polarization gives zero electric field there. The symbols are the ray angle `theta`, the pupil azimuth `phi`, the largest ray angle `alpha`, the wavenumber `k` in the medium, and the focal coordinates `rho` and `z`. The program sums rotated Cartesian plane-wave vectors and asserts that the forbidden axial components vanish, in and out of focus, also with a polar-angle phase or a half-turn-symmetric amplitude. It asserts that amplitude imbalance, coma and a vortex phase produce the predicted axial fields. Further assertions compare the direct sum with the Bessel formulas, test divergence and curl by finite differences, and check the small-angle law, the change from central dip to central maximum in the focal plane, and the Fresnel coefficients. For 193.4 nm light in water at NA 1.35, the radial focus has 0.590 of the intensity of a linearly polarized focus of equal power, and its spot is 89 nm wide at half maximum. Just inside the model resist the ratio is 0.36. An incoherent linear component with 1 % of the power fills the azimuthal dark centre to about 2.7 % of the ring peak.

## Program and output

```python
"""
Result under test: a coherent, azimuthally balanced pupil with radial
polarization gives a purely longitudinal electric field on the optical axis;
with azimuthal polarization the electric field on the axis is zero.

theta: angle of a ray to the axis; phi: azimuth of its pupil point;
alpha: largest theta; k: wavenumber in the medium; rho, z: focal coordinates.
The aplanatic weight is sqrt(cos(theta)). Common field prefactors are dropped.
Intensity means |E|^2, relative to the focus of a linearly polarized pupil
of the same power unless another reference is named. Lengths are in nm.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0, j1

wavelength = 193.4
n_water = 1.44
NA = 1.35
sin_alpha = NA / n_water
k = 2 * np.pi * n_water / wavelength


def pupil_grid(sa):
    """Gauss grid; unequal azimuth panels avoid built-in cancellation."""
    x, w = np.polynomial.legendre.leggauss(48)
    alpha = np.arcsin(sa)
    theta, wt = alpha * (x + 1) / 2, alpha * w / 2
    edges = [0.3, 2.3, 0.3 + 2 * np.pi]
    phi = np.concatenate([a + (b - a) * (x + 1) / 2
                          for a, b in zip(edges[:-1], edges[1:])])
    wp = np.concatenate([(b - a) * w / 2
                         for a, b in zip(edges[:-1], edges[1:])])
    T, P = np.meshgrid(theta, phi, indexing="ij")
    return T.ravel(), P.ravel(), np.outer(wt, wp).ravel()


def direct_field(point, pupil, sa=sin_alpha):
    """Sum plane waves after rotating each Cartesian pupil vector."""
    t, p, w = pupil_grid(sa)
    radial, azimuthal = pupil(t, p)
    zero = np.zeros_like(t)
    e = np.stack([radial * np.cos(p) - azimuthal * np.sin(p),
                  radial * np.sin(p) + azimuthal * np.cos(p),
                  zero], axis=1)
    axis = np.stack([np.sin(p), -np.cos(p), zero], axis=1)
    along = np.sum(axis * e, axis=1)[:, None]
    c, s = np.cos(t)[:, None], np.sin(t)[:, None]
    e = e * c + np.cross(axis, e) * s + axis * along * (1 - c)
    ray = np.stack([-np.sin(t) * np.cos(p), -np.sin(t) * np.sin(p),
                    np.cos(t)], axis=1)
    phase = np.exp(1j * k * (ray @ np.asarray(point, float)))
    return (w * np.sqrt(np.cos(t)) * np.sin(t) * phase) @ e


def radial_pupil(t, p):
    return np.ones_like(t), np.zeros_like(t)


def azimuthal_pupil(t, p):
    return np.zeros_like(t), np.ones_like(t)


def linear_pupil(t, p):
    return np.cos(p), -np.sin(p)


def modified(pupil, factor):
    def new_pupil(t, p):
        a, b = pupil(t, p)
        return a * factor(t, p), b * factor(t, p)
    return new_pupil


def integral(f, sa=sin_alpha):
    """Integrate sqrt(cos(theta)) * f(theta) over the aperture."""
    def g(t):
        return np.sqrt(np.cos(t)) * f(t)
    top = np.arcsin(sa)
    re = quad(lambda t: np.real(g(t)), 0, top, epsabs=1e-12)[0]
    im = quad(lambda t: np.imag(g(t)), 0, top, epsabs=1e-12)[0]
    return re + 1j * im


def radial_formula(rho, z=0.0, sa=sin_alpha):
    er = -2j * np.pi * integral(
        lambda t: np.sin(t) * np.cos(t) * j1(k * rho * np.sin(t))
        * np.exp(1j * k * z * np.cos(t)), sa)
    ez = 2 * np.pi * integral(
        lambda t: np.sin(t)**2 * j0(k * rho * np.sin(t))
        * np.exp(1j * k * z * np.cos(t)), sa)
    return er, ez


def azimuthal_formula(rho, z=0.0, sa=sin_alpha):
    return -2j * np.pi * integral(
        lambda t: np.sin(t) * j1(k * rho * np.sin(t))
        * np.exp(1j * k * z * np.cos(t)), sa)


def linear_formula(sa=sin_alpha):
    return np.pi * integral(
        lambda t: np.sin(t) * (1 + np.cos(t)), sa).real


# Axial fields, also out of focus and with allowed pupil modifications.
tol = 1e-11
factors = [lambda t, p: 1.0,
           lambda t, p: np.exp(2j * np.sin(t)**4),
           lambda t, p: 1 + 0.5 * np.cos(2 * p)]
residual_r = residual_a = 0.0
for factor in factors:
    for z in (0.0, 70.0, -130.0):
        er = direct_field((0, 0, z), modified(radial_pupil, factor))
        ea = direct_field((0, 0, z), modified(azimuthal_pupil, factor))
        residual_r = max(residual_r, np.linalg.norm(er[:2]))
        residual_a = max(residual_a, np.linalg.norm(ea))
assert residual_r < tol and residual_a < tol
for z in (0.0, 70.0):
    assert abs(direct_field((0, 0, z), radial_pupil)[2]
               - radial_formula(0, z)[1]) < 1e-9

# Bessel formulas off axis, and the linear reference.
for rho, angle, z in ((40, 0.7, 0), (110, 2.1, 60)):
    ca, sn = np.cos(angle), np.sin(angle)
    point = (rho * ca, rho * sn, z)
    er, ez = radial_formula(rho, z)
    ea = azimuthal_formula(rho, z)
    assert np.allclose(direct_field(point, radial_pupil),
                       [er * ca, er * sn, ez], atol=1e-9)
    assert np.allclose(direct_field(point, azimuthal_pupil),
                       [-ea * sn, ea * ca, 0], atol=1e-9)
linear = linear_formula()
assert np.allclose(direct_field((0, 0, 0), linear_pupil),
                   [linear, 0, 0], atol=1e-9)

# Azimuthal imbalance and a vortex phase break the result as predicted.
K_sc = integral(lambda t: np.sin(t) * np.cos(t)).real
K_s = integral(np.sin).real
K0 = integral(lambda t: np.sin(t)**2).real
eps = 0.3
unbalanced = lambda t, p: 1 + eps * np.cos(p)
assert np.allclose(direct_field((0, 0, 0), modified(radial_pupil, unbalanced)),
                   [np.pi * eps * K_sc, 0, 2 * np.pi * K0], atol=1e-9)
assert np.allclose(direct_field((0, 0, 0),
                                modified(azimuthal_pupil, unbalanced)),
                   [0, np.pi * eps * K_s, 0], atol=1e-9)
vortex = direct_field((0, 0, 0), modified(
    radial_pupil, lambda t, p: np.exp(1j * p)))
assert np.allclose(vortex, [np.pi * K_sc, 1j * np.pi * K_sc, 0], atol=1e-9)


# Maxwell relations by central differences.
def jacobian(point, pupil, h=0.05):
    return np.array([(direct_field(np.array(point) + h * d, pupil)
                      - direct_field(np.array(point) - h * d, pupil)) / (2 * h)
                     for d in np.eye(3)])


def curl(J):
    return np.array([J[1, 2] - J[2, 1], J[2, 0] - J[0, 2],
                     J[0, 1] - J[1, 0]])


for pupil in (radial_pupil, azimuthal_pupil):
    assert abs(np.trace(jacobian((31, 22, 45), pupil))) < 1e-5 * k * linear
assert np.linalg.norm(curl(jacobian((0, 0, 0), radial_pupil))) \
    < 1e-5 * k * linear
assert np.allclose(curl(jacobian((0, 0, 0), azimuthal_pupil)) / k,
                   [0, 0, -2j * np.pi * K0], atol=2e-5)

# Central brightness and the small-angle law.
centre = (2 * np.pi * K0 / linear)**2
sa_small = 0.05
small_ratio = (abs(direct_field((0, 0, 0), radial_pupil, sa_small)[2])
               / abs(direct_field((0, 0, 0), linear_pupil, sa_small)[0]))**2
assert abs(small_ratio / (4 * sa_small**2 / 9) - 1) < 0.01


# Central maximum criterion, tested on directly summed intensities.
def curvature(sa):
    a = integral(lambda t: np.sin(t)**2, sa).real
    b = integral(lambda t: np.sin(t)**2 * np.cos(t), sa).real
    c = integral(lambda t: np.sin(t)**4, sa).real
    return b**2 - 2 * a * c


critical = brentq(curvature, 0.3, 0.93)
for sa, sign in ((critical - 0.03, 1), (critical + 0.03, -1)):
    i0 = np.sum(abs(direct_field((0, 0, 0), radial_pupil, sa))**2)
    i2 = np.sum(abs(direct_field((2, 0, 0), radial_pupil, sa))**2)
    assert sign * (i2 - i0) > 0


def radial_intensity(rho, sa=sin_alpha):
    er, ez = radial_formula(rho, 0, sa)
    return (abs(er)**2 + abs(ez)**2) / linear_formula(sa)**2


scan = np.array([radial_intensity(r) for r in np.arange(0, 401, 10)])
assert np.argmax(scan) == 0
half_radius = brentq(lambda r: radial_intensity(r) - centre / 2, 5, 100)
er_half, ez_half = radial_formula(half_radius)
ring = minimize_scalar(lambda r: -abs(azimuthal_formula(r))**2,
                       bounds=(5, 130), method="bounded")
ring_peak = -ring.fun / linear**2
transverse = minimize_scalar(lambda r: -abs(radial_formula(r)[0])**2,
                             bounds=(5, 130), method="bounded")
transverse_peak = -transverse.fun / linear**2
NA_low = 0.60
sa_low = NA_low / n_water
low_radii = np.arange(0, 401, 5)
low_scan = np.array([radial_intensity(r, sa_low) for r in low_radii])
assert np.argmax(low_scan) > 0

# Refraction into a thick resist whose surface lies in the focal plane.
n_resist, kappa, thickness = 1.70, 0.03, 100.0
n2 = n_resist + 1j * kappa


def transmission(t):
    c1 = np.cos(t)
    c2 = np.sqrt(1 - (n_water * np.sin(t) / n2)**2)
    ts = 2 * n_water * c1 / (n_water * c1 + n2 * c2)
    tp = 2 * n_water * c1 / (n2 * c1 + n_water * c2)
    return ts, tp, c2


for t in (0.2, 0.7, 1.15):
    ts, tp, c2 = transmission(t)
    for y1, y2, scale, expected in (
            (n_water * np.cos(t), n2 * c2, 1, ts),
            (np.cos(t) / n_water, c2 / n2, n_water / n2, tp)):
        solved = np.linalg.solve(np.array([[1, -1], [y1, y2]]),
                                 np.array([-1, y1]))
        assert abs(solved[1] * scale - expected) < 1e-12
tg, pg, wg = pupil_grid(sin_alpha)
tsg, tpg, c2g = transmission(tg)
base = wg * np.sqrt(np.cos(tg)) * np.sin(tg)
assert abs(np.sum(base * tpg * c2g * np.cos(pg))) < tol
assert abs(np.sum(base * tsg * np.sin(pg))) < tol
resist_z = 2 * np.pi * integral(
    lambda t: np.sin(t)**2 * transmission(t)[1] * n_water / n2)
resist_x = np.pi * integral(
    lambda t: np.sin(t) * (transmission(t)[0]
                           + transmission(t)[1] * transmission(t)[2]))
resist_ratio = abs(resist_z / resist_x)**2
resist_change = abs(resist_z / (2 * np.pi * K0))**2
absorbed = 1 - np.exp(-4 * np.pi * kappa * thickness / wavelength)
R_bottom = 0.01
standing = (1 + np.sqrt(R_bottom))**2 - 1

# Extra radiometric factor for a fourfold reduction lens.
reduction = 4


def object_factor(t):
    return (1 - (n_water * np.sin(t) / reduction)**2)**0.25


ratio_reduction = abs(
    2 * integral(lambda t: object_factor(t) * np.sin(t)**2)
    / integral(lambda t: object_factor(t) * np.sin(t)
               * (1 + np.cos(t))))**2

# Light on the axis of the azimuthal spot, in the focal plane. Coma only
# shifts the dark point sideways; the other two defects fill it.
coma_rms = 1.0


def coma_phase(t):
    r = np.sin(t) / sin_alpha
    return 2 * np.pi * coma_rms / wavelength * np.sqrt(8) * (3*r**3 - 2*r)


coma_field = 2j * np.pi * integral(lambda t: np.sin(t) * j1(coma_phase(t)))
coma_direct = direct_field((0, 0, 0), modified(
    azimuthal_pupil, lambda t, p: np.exp(1j * coma_phase(t) * np.cos(p))))
assert np.allclose(coma_direct, [0, coma_field, 0], atol=1e-9)
coma_leak = abs(coma_field / linear)**2 / ring_peak
imbalance = 0.01
imbalance_leak = (np.pi * imbalance * K_s / linear)**2 / ring_peak
impurity = 0.01
impurity_leak = impurity / ((1 - impurity) * ring_peak)
focal_mm = 50.0
fresnel = focal_mm * 1e6 * sin_alpha**2 * n_water / wavelength

print(f"Vacuum wavelength: {wavelength:.1f} nm")
print(f"Water index: {n_water:.2f}; numerical aperture: {NA:.2f}")
print(f"sin(alpha): {sin_alpha:.4f}")
print(f"alpha: {np.degrees(np.arcsin(sin_alpha)):.2f} degrees")
print(f"Wavelength in water: {wavelength/n_water:.2f} nm")
print(f"Wavenumber in water: {k:.5f} nm^-1")
print(f"K0 = integral g sin^2: {K0:.5f}")
print(f"Integral g sin(1+cos): {linear/np.pi:.5f}")
print(f"Largest axial transverse residual, radial: {residual_r:.1e}")
print(f"Largest axial field residual, azimuthal: {residual_a:.1e}")
print(f"Linear focus amplitude, same units: {linear:.5f}")
print(f"Radial focus Ez, same units: {2*np.pi*K0:.5f}")
print(f"Radial centre / linear centre intensity: {centre:.4f}")
print(f"Radial spot full width at half maximum: {2*half_radius:.1f} nm")
print(f"Longitudinal share at half-maximum radius: "
      f"{100*abs(ez_half)**2/(abs(ez_half)**2+abs(er_half)**2):.1f} %")
print(f"Radial transverse peak intensity: {transverse_peak:.4f}")
print(f"Radius of that transverse peak: {transverse.x:.1f} nm")
print(f"Azimuthal ring peak intensity: {ring_peak:.4f}")
print(f"Azimuthal ring radius: {ring.x:.1f} nm")
print(f"Critical sin(alpha) for central maximum: {critical:.4f}")
print(f"Critical NA in water: {critical*n_water:.3f}")
print(f"Low-aperture comparison NA: {NA_low:.2f}")
print(f"Its centre / brightest intensity: {low_scan[0]/low_scan.max():.4f}")
print(f"Its bright ring radius (5 nm grid): "
      f"{low_radii[np.argmax(low_scan)]:.0f} nm")
print(f"Small-angle test sin(alpha): {sa_small:.2f}")
print(f"Direct radial/linear ratio there: {small_ratio:.6f}")
print(f"Small-angle law there: {4*sa_small**2/9:.6f}")
print(f"Vortex radial pupil, axial transverse intensity: "
      f"{np.sum(abs(vortex[:2])**2)/linear**2:.4f}")
print(f"Resist index: {n_resist:.2f}; extinction index: {kappa:.2f}")
print(f"Radial |Ez|^2 just inside resist / in water: {resist_change:.4f}")
print(f"Radial / linear centre just inside resist: {resist_ratio:.4f}")
print(f"Resist thickness: {thickness:.0f} nm")
print(f"Normal-incidence absorption loss: {100*absorbed:.1f} %")
print(f"Assumed bottom intensity reflectance: {100*R_bottom:.1f} %")
print(f"Largest standing-wave intensity rise: {100*standing:.1f} %")
print(f"Radial/linear ratio with {reduction}x reduction factor: "
      f"{ratio_reduction:.4f}")
print(f"Assumed coma: {coma_rms:.1f} nm rms")
print(f"On-axis intensity with coma / azimuthal ring peak: {100*coma_leak:.5f} %")
print(f"Assumed cos(phi) amplitude imbalance: {100*imbalance:.1f} %")
print(f"Imbalance leak / ring peak: {100*imbalance_leak:.5f} %")
print(f"Assumed incoherent linear power fraction: {100*impurity:.1f} %")
print(f"Impurity leak / pure-ring peak: {100*impurity_leak:.2f} %")
print(f"Assumed focal distance: {focal_mm:.0f} mm")
print(f"Fresnel number: {fresnel:.2e}")
print("OK")
```

Running it gives:

```
Vacuum wavelength: 193.4 nm
Water index: 1.44; numerical aperture: 1.35
sin(alpha): 0.9375
alpha: 69.64 degrees
Wavelength in water: 134.31 nm
Wavenumber in water: 0.04678 nm^-1
K0 = integral g sin^2: 0.34603
Integral g sin(1+cos): 0.90124
Largest axial transverse residual, radial: 6.4e-15
Largest axial field residual, azimuthal: 9.1e-15
Linear focus amplitude, same units: 2.83133
Radial focus Ez, same units: 2.17415
Radial centre / linear centre intensity: 0.5897
Radial spot full width at half maximum: 89.0 nm
Longitudinal share at half-maximum radius: 48.6 %
Radial transverse peak intensity: 0.1714
Radius of that transverse peak: 57.8 nm
Azimuthal ring peak intensity: 0.3676
Azimuthal ring radius: 54.1 nm
Critical sin(alpha) for central maximum: 0.7344
Critical NA in water: 1.058
Low-aperture comparison NA: 0.60
Its centre / brightest intensity: 0.3197
Its bright ring radius (5 nm grid): 120 nm
Small-angle test sin(alpha): 0.05
Direct radial/linear ratio there: 0.001112
Small-angle law there: 0.001111
Vortex radial pupil, axial transverse intensity: 0.3397
Resist index: 1.70; extinction index: 0.03
Radial |Ez|^2 just inside resist / in water: 0.4934
Radial / linear centre just inside resist: 0.3623
Resist thickness: 100 nm
Normal-incidence absorption loss: 17.7 %
Assumed bottom intensity reflectance: 1.0 %
Largest standing-wave intensity rise: 21.0 %
Radial/linear ratio with 4x reduction factor: 0.5851
Assumed coma: 1.0 nm rms
On-axis intensity with coma / azimuthal ring peak: 0.00350 %
Assumed cos(phi) amplitude imbalance: 1.0 %
Imbalance leak / ring peak: 0.00940 %
Assumed incoherent linear power fraction: 1.0 %
Impurity leak / pure-ring peak: 2.75 %
Assumed focal distance: 50 mm
Fresnel number: 3.27e+05
OK
```
